# Why Modal Absorption in a Waveguide Can Exceed Bulk Core Absorption: a program that tests the result

```python
# Result under test: weak uniform absorption alpha_core in a waveguide core gives
#   alpha_mode = Gamma * alpha_core,  Gamma = (n_g / N) * f,
# n_g : group index of the mode, N : group index of the core material,
# f   : core share of the integral of n*N*|E|^2 (n, N local material values).
# Without material dispersion N = n and f is the core share of electric energy.
# Fields vary as exp(i(beta z - omega t)); H is scaled by the vacuum impedance.
# Lengths are in nm unless a name says otherwise.
import numpy as np
import scipy.sparse as sp
from scipy.sparse.linalg import eigs
from scipy.optimize import brentq
from scipy.constants import c, pi


def difference(count, step):
    """Derivative from count half-grid points to the count-1 inner grid points."""
    return sp.diags([-1.0, 1.0], [0, 1], shape=(count - 1, count)) / step


def solve_mode(width, height, wavelength, n_core, n_clad, pad=700.0,
               step=12.5, cells=None, fill=None):
    """Fundamental mode with E mainly along x, on one quarter of the section.
    Walls: electric at both x ends, magnetic at both y ends.
    fill='x' or 'y' lets the core fill that direction, which makes a slab."""
    if cells is None:
        cells = (round(width / 2 / step), round(height / 2 / (1.1 * step)))
    nx, ny = cells
    hx, hy = width / 2 / nx, height / 2 / ny
    total_x = nx + (0 if fill == 'x' else round(pad / hx))
    total_y = ny + (0 if fill == 'y' else round(pad / hy))
    core = np.zeros((total_x, total_y))
    core[:nx, :ny] = 1.0
    eps = np.where(core > 0, n_core**2, n_clad**2)
    # normal E at horizontal interfaces: D is continuous, hence harmonic mean
    column = 2 / (1 / eps[:, 1:] + 1 / eps[:, :-1])
    eps_x = eps
    eps_y = (column[1:] + column[:-1]) / 2
    eps_z = (eps[1:] + eps[:-1]) / 2
    k0 = 2 * pi / wavelength
    ax, ay = difference(total_x, k0 * hx), difference(total_y, k0 * hy)
    xh, xi = sp.identity(total_x), sp.identity(total_x - 1)
    yh, yi = sp.identity(total_y), sp.identity(total_y - 1)
    curl_h = sp.hstack([sp.kron(xi, ay.T), sp.kron(ax, yh)])
    curl_e = sp.hstack([-sp.kron(xh, ay), -sp.kron(ax.T, yi)])
    size_x, size_y = eps_x.size, eps_y.size
    swap_h = sp.bmat([[None, sp.identity(size_x)],
                      [-sp.identity(size_y), None]])
    grad = sp.vstack([-sp.kron(ax.T, yh), sp.kron(xi, ay)])
    from_h = swap_h + grad @ sp.diags(1 / eps_z.ravel()) @ curl_h
    swap_e = sp.bmat([[None, -sp.diags(eps_y.ravel())],
                      [sp.diags(eps_x.ravel()), None]])
    turn = sp.vstack([-sp.kron(ax, yi), sp.kron(xh, ay.T)])
    from_e = swap_e + turn @ curl_e
    matrix = (from_h @ from_e).tocsc()
    start = np.ones(matrix.shape[0], dtype=matrix.dtype)
    shift = np.real(n_core)**2 * 1.0001
    value, vector = eigs(matrix, k=1, sigma=shift, v0=start)
    n_eff = np.sqrt(complex(value[0]))
    e_t = vector[:, 0]
    h_t = from_e @ e_t / n_eff
    e_z = 1j * (curl_h @ h_t) / eps_z.ravel()
    h_z = -1j * (curl_e @ e_t)
    e_x, e_y = e_t[:size_x], e_t[size_x:]
    h_x, h_y = h_t[:size_y], h_t[size_y:]

    def share_y(region, power):
        """Part of a y-directed field node lying in region, with E jumping."""
        upper = region[:, 1:] * abs(column / eps[:, 1:])**power
        lower = region[:, :-1] * abs(column / eps[:, :-1])**power
        both = (upper + lower) / 2
        return ((both[1:] + both[:-1]) / 2).ravel()

    def field_square(region):
        z_part = ((region[1:] + region[:-1]) / 2).ravel()
        return (np.sum(region.ravel() * abs(e_x)**2)
                + np.sum(share_y(region, 2) * abs(e_y)**2)
                + np.sum(z_part * abs(e_z)**2))

    flow_x = np.real(e_x * h_y.conj())
    flow_y = -np.real(e_y * h_x.conj())
    flow = flow_x.sum() + flow_y.sum()
    flow_core = (np.sum(core.ravel() * flow_x)
                 + np.sum(share_y(core, 1) * flow_y))
    return dict(n_eff=n_eff, core=field_square(core),
                clad=field_square(1 - core), flow=flow,
                power_share=flow_core / flow,
                magnetic=np.sum(abs(h_t)**2) + np.sum(abs(h_z)**2))


# ---------- analytic symmetric slab ----------
def slab_mismatch(k0, beta, eps1, eps2, d, ratio):
    k = np.sqrt(eps1 * k0**2 - beta**2 + 0j)
    g = np.sqrt(beta**2 - eps2 * k0**2 + 0j)
    return k * np.sin(k * d / 2) - ratio * g * np.cos(k * d / 2)


def polish(func, x):
    """Newton iteration for a complex root."""
    for _ in range(12):
        h = 1e-6 * abs(x)
        x = x - func(x) * 2 * h / (func(x + h) - func(x - h))
    return x


def slab_beta(k0, n1, n2, d, magnetic=False):
    """Fundamental slab mode; magnetic=True is TM. n1 may be complex."""
    r1 = np.real(n1)
    ratio = (r1 / n2)**2 if magnetic else 1.0
    v = k0 * d / 2 * np.sqrt(r1**2 - n2**2)
    top = min(v, pi / 2) * (1 - 1e-12)
    u = brentq(lambda s: s * np.sin(s)
               - ratio * np.sqrt(v * v - s * s) * np.cos(s), 0, top,
               xtol=1e-14)
    beta = np.sqrt((r1 * k0)**2 - (2 * u / d)**2)
    if np.iscomplexobj(n1):
        full = (n1 / n2)**2 if magnetic else 1.0
        beta = polish(lambda b: slab_mismatch(k0, b, n1**2, n2**2, d, full),
                      complex(beta))
    return beta


def slab_te_share(k0, n1, n2, d):
    """Effective index and core share of |E|^2 for the TE slab mode."""
    beta = slab_beta(k0, n1, n2, d)
    k = np.sqrt((n1 * k0)**2 - beta**2)
    g = np.sqrt(beta**2 - (n2 * k0)**2)
    inside = d / 2 + np.sin(k * d) / (2 * k)
    return beta / k0, inside / (inside + np.cos(k * d / 2)**2 / g)


# ---------- inputs: rough typical silicon and silica values ----------
lam, width, height = 1550.0, 450.0, 220.0
n1, n2 = 3.48, 1.444
slope1, slope2 = -0.08e-3, -0.012e-3          # index change per nm
N1, N2 = n1 - lam * slope1, n2 - lam * slope2
loss_core_db = 5.0                            # dB/cm
db = 10 / np.log(10)                          # dB per unit of exponent
alpha_core = loss_core_db / db * 100          # 1/m
kappa = alpha_core * lam * 1e-9 / (4 * pi)
k0 = 2 * pi / lam

# ---------- slab: mechanism and formula, independent roots ----------
kap = 1e-5
slab_n, slab_F = slab_te_share(k0, n1, n2, height)
slab_f = n1**2 * slab_F / (n1**2 * slab_F + n2**2 * (1 - slab_F))
dk = 1e-4 * k0
slab_ng = (slab_beta(k0 + dk, n1, n2, height)
           - slab_beta(k0 - dk, n1, n2, height)) / (2 * dk)
slab_lossy = slab_beta(k0, n1 + 1j * kap, n2, height)
slab_gamma = slab_lossy.imag / (k0 * kap)
assert abs(slab_gamma - slab_ng / n1 * slab_f) < 1e-4
assert abs(slab_gamma - n1 / slab_n * slab_F) < 1e-4
assert abs(slab_n * slab_ng - (n1**2 * slab_F + n2**2 * (1 - slab_F))) < 1e-4
# decay in time at fixed real beta
k_complex = polish(lambda q: slab_mismatch(q, slab_n * k0, (n1 + 1j * kap)**2,
                                           n2**2, height, 1.0), complex(k0))
time_share = -k_complex.imag * n1 / (k0 * kap)
assert abs(time_share - slab_f) < 1e-4


# largest Gamma of the fundamental TE slab mode over thickness,
# for high and low index contrast
def best_slab(a, b, thicknesses):
    values = []
    for d in thicknesses:
        index, share = slab_te_share(k0, a, b, d)
        values.append(a / index * share)
    place = int(np.argmax(values))
    assert 0 < place < len(values) - 1
    assert max(values) < a / b
    return thicknesses[place], values[place]


d_high, best_high = best_slab(n1, n2, np.geomspace(50, 5000, 300))
low1 = 1.46
# at low contrast the cladding tail wins until the slab is extremely thick
d_low, best_low = best_slab(low1, n2, np.geomspace(500, 2e6, 300))
assert best_high > 1.01 and 0 < best_low - 1 < 1e-5

# ---------- grid solver against analytic slabs, both polarizations ----------
lossy_index = n1 + 1j * kappa
grid_te = solve_mode(200, height, lam, lossy_index, n2, cells=(4, 40), fill='x')
grid_tm = solve_mode(width, 200, lam, lossy_index, n2, cells=(60, 4), fill='y')
exact_te = slab_beta(k0, lossy_index, n2, height) / k0
exact_tm = slab_beta(k0, lossy_index, n2, width, True) / k0
for grid, exact in ((grid_te['n_eff'], exact_te), (grid_tm['n_eff'], exact_tm)):
    assert abs(grid.real - exact.real) < 2e-3
    assert abs(grid.imag - exact.imag) / kappa < 3e-3

# ---------- silicon strip ----------
mode = solve_mode(width, height, lam, n1, n2)
n_eff = mode['n_eff'].real
I1, I2 = mode['core'], mode['clad']
f_E = n1**2 * I1 / (n1**2 * I1 + n2**2 * I2)
f_N = n1 * N1 * I1 / (n1 * N1 * I1 + n2 * N2 * I2)
assert abs(mode['magnetic'] / (n1**2 * I1 + n2**2 * I2) - 1) < 1e-6

dl = 2.0


def group_index(s1, s2):
    plus = solve_mode(width, height, lam + dl, n1 + s1 * dl, n2 + s2 * dl)
    minus = solve_mode(width, height, lam - dl, n1 - s1 * dl, n2 - s2 * dl)
    return n_eff - lam * (plus['n_eff'] - minus['n_eff']).real / (2 * dl)


ng_frozen = group_index(0.0, 0.0)
ng_full = group_index(slope1, slope2)
ng_energy = (n1 * N1 * I1 + n2 * N2 * I2) / mode['flow']
assert abs(ng_energy / ng_full - 1) < 2e-4
assert abs((n1**2 * I1 + n2**2 * I2) / mode['flow'] / ng_frozen - 1) < 2e-4

lossy = solve_mode(width, height, lam, lossy_index, n2)
gamma_direct = lossy['n_eff'].imag / kappa
gamma_frozen = ng_frozen / n1 * f_E
gamma_full = ng_full / N1 * f_N
gamma_mixed = ng_full / n1 * f_E
assert abs(gamma_direct - gamma_frozen) < 5e-4
assert abs(gamma_direct - gamma_full) < 5e-4
assert abs(gamma_mixed - gamma_direct) > 0.01
assert gamma_direct > 1
assert abs(mode['power_share'] - gamma_direct) > 0.05
fine = solve_mode(width, height, lam, lossy_index, n2, cells=(27, 12))
gamma_fine = fine['n_eff'].imag / kappa
assert abs(gamma_fine - gamma_direct) < 0.015


def strip_gamma(w, index=n1, pad=700.0):
    """Gamma, effective index, frozen group index, electric share."""
    m = solve_mode(w, height, lam, index, n2, pad=pad)
    energy = index**2 * m['core'] + n2**2 * m['clad']
    return (index * m['core'] / m['flow'], m['n_eff'].real,
            energy / m['flow'], index**2 * m['core'] / energy)


series = [(w, strip_gamma(w, pad=p)) for w, p in
          ((300.0, 1200.0), (350.0, 900.0), (450.0, 700.0),
           (600.0, 700.0), (900.0, 700.0))]
assert series[0][1][0] < 1 < series[2][1][0]

# ---------- neglected effects ----------
thermo, heating = 1.8e-4, 50.0                # 1/K (rough), K
gamma_hot = strip_gamma(width, n1 + thermo * heating)[0]
gamma_wide = strip_gamma(width + 10)[0]
gamma_slim = strip_gamma(width - 10)[0]
scatter_db = 2.0                              # dB/cm, rough typical value
apparent = (gamma_direct * loss_core_db + scatter_db) / loss_core_db
two_photon = 5e-12                            # m/W, rough typical value
power = 1e-3                                  # W
intensity = power / (width * height * 1e-18)
tpa_db = two_photon * intensity * gamma_direct**2 * db / 100

# ---------- output ----------
print(f"wavelength {lam:.0f} nm, strip {width:.0f} nm x {height:.0f} nm")
print(f"core index n {n1:.3f}, core material group index N {N1:.3f}")
print(f"cladding index {n2:.3f}, its group index {N2:.4f}")
print(f"index slopes core, cladding: {slope1*1e3:.3f}, {slope2*1e3:.3f} per um")
print(f"core absorption {loss_core_db:.2f} dB/cm = {alpha_core/100:.3f} 1/cm")
print(f"core extinction index kappa {kappa:.3e}")
print(f"strip effective index {n_eff:.3f}")
print(f"strip group index, frozen materials {ng_frozen:.3f}")
print(f"strip group index, dispersive materials {ng_full:.3f}")
print(f"same from energy / power flow {ng_energy:.3f}")
print(f"electric-energy share f_E {f_E:.4f}, dispersive share f {f_N:.4f}")
print(f"ratio n_g/n frozen {ng_frozen/n1:.4f}, n_g/N dispersive {ng_full/N1:.4f}")
print(f"Gamma from lossy mode {gamma_direct:.4f}")
print(f"Gamma frozen formula {gamma_frozen:.4f}")
print(f"Gamma dispersive formula {gamma_full:.4f}")
print(f"Gamma wrongly mixed {gamma_mixed:.4f}")
print(f"mixing error {100*(gamma_mixed/gamma_direct-1):.2f} percent")
print(f"Gamma on finer grid {gamma_fine:.4f}")
print(f"core share of guided power {mode['power_share']:.4f}")
print(f"modal absorption {gamma_direct*loss_core_db:.2f} dB/cm"
      f" = {gamma_direct*alpha_core/100:.3f} 1/cm")
print(f"frozen transit time per cm: bulk {n1*1e10/c:.1f} ps,"
      f" strip {ng_frozen*1e10/c:.1f} ps")
print(f"frozen energy decay rate: bulk {alpha_core*c/n1*1e-9:.3f} 1/ns,"
      f" strip {alpha_core*c/n1*f_E*1e-9:.3f} 1/ns")
print("width nm, n_eff, frozen n_g, f_E, Gamma:")
for w, (g, index, group, share) in series:
    print(f"  {w:.0f}  {index:.3f}  {group:.3f}  {share:.3f}  {g:.3f}")
print(f"TE slab {height:.0f} nm: n_eff {slab_n:.4f}, n_g {slab_ng:.4f}")
print(f"  |E|^2 share F {slab_F:.4f}, electric share {slab_f:.4f}")
print(f"  share from decay in time {time_share:.4f}")
print(f"  zigzag factor n/n_eff {n1/slab_n:.4f}, Gamma {slab_gamma:.4f}")
print(f"largest Gamma of fundamental TE slab mode, silicon in silica {best_high:.4f}"
      f" at {d_high:.0f} nm; bound {n1/n2:.3f}")
print(f"largest Gamma - 1 of fundamental TE slab mode, index {low1:.3f} in {n2:.3f}:"
      f" {best_low-1:.1e} at {d_low/1000:.0f} um; bound {low1/n2-1:.4f}")
print(f"heating by {heating:.0f} K at {thermo:.1e} 1/K:"
      f" Gamma change {gamma_hot-gamma_direct:+.4f}")
print(f"width +10 nm, -10 nm: Gamma change {gamma_wide-gamma_direct:+.4f},"
      f" {gamma_slim-gamma_direct:+.4f}")
print(f"sidewall scattering (rough) {scatter_db:.1f} dB/cm;"
      f" apparent Gamma if not subtracted {apparent:.3f}")
print(f"two-photon coefficient (rough) {two_photon*1e11:.2f} cm/GW")
print(f"two-photon loss at {power*1e3:.0f} mW: {tpa_db:.4f} dB/cm")
print("tests ok")
```

Running it gives:

```
wavelength 1550 nm, strip 450 nm x 220 nm
core index n 3.480, core material group index N 3.604
cladding index 1.444, its group index 1.4626
index slopes core, cladding: -0.080, -0.012 per um
core absorption 5.00 dB/cm = 1.151 1/cm
core extinction index kappa 1.420e-05
strip effective index 2.360
strip group index, frozen materials 4.156
strip group index, dispersive materials 4.294
same from energy / power flow 4.294
electric-energy share f_E 0.8967, dispersive share f 0.8987
ratio n_g/n frozen 1.1942, n_g/N dispersive 1.1915
Gamma from lossy mode 1.0708
Gamma frozen formula 1.0708
Gamma dispersive formula 1.0708
Gamma wrongly mixed 1.1064
mixing error 3.33 percent
Gamma on finer grid 1.0699
core share of guided power 0.7702
modal absorption 5.35 dB/cm = 1.233 1/cm
frozen transit time per cm: bulk 116.1 ps, strip 138.6 ps
frozen energy decay rate: bulk 9.918 1/ns, strip 8.893 1/ns
width nm, n_eff, frozen n_g, f_E, Gamma:
  300  1.832  4.015  0.688  0.794
  350  2.060  4.304  0.806  0.997
  450  2.360  4.156  0.897  1.071
  600  2.573  3.924  0.936  1.055
  900  2.728  3.738  0.954  1.025
TE slab 220 nm: n_eff 2.8517, n_g 3.5813
  |E|^2 share F 0.8107, electric share 0.9614
  share from decay in time 0.9614
  zigzag factor n/n_eff 1.2203, Gamma 0.9893
largest Gamma of fundamental TE slab mode, silicon in silica 1.0269 at 419 nm; bound 2.410
largest Gamma - 1 of fundamental TE slab mode, index 1.460 in 1.444: 4.7e-07 at 312 um; bound 0.0111
heating by 50 K at 1.8e-04 1/K: Gamma change +0.0021
width +10 nm, -10 nm: Gamma change +0.0003, -0.0008
sidewall scattering (rough) 2.0 dB/cm; apparent Gamma if not subtracted 1.471
two-photon coefficient (rough) 0.50 cm/GW
two-photon loss at 1 mW: 0.0025 dB/cm
tests ok
```
